# Purge time after a chlorine dose in atomic-layer etching: a numerical check

```python
"""
Purge time after a chlorine dose.
Result under test: with pressure p0*exp(-t/tau), the chlorine-atom arrivals
still to come per area after time t, counting repeated strikes by the same
molecules, are 2*J0*tau*exp(-t/tau), where
J0 = p0/sqrt(2 pi m k T). They fall below a fraction f of a monolayer of
N atoms per area at t* = tau*ln(2*J0*tau/(f*N)).
Also tested: the effects of wall desorption and of a steady residual pressure.
Lengths are in cm, times in s, fluxes in molecules/(cm2 s).
The numerical side propagates the gas balance and finds roots; the flux in it
comes from quadrature over the Maxwell velocity distribution.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

# Inputs
dose_mtorr = 10.0
tau = 0.5
temperature = 300.0
site_density = 1.0e15          # chlorine atoms per cm2 in one monolayer
fraction = 0.01
atoms_per_molecule = 2
molar_mass = 2 * 35.45         # g/mol
mass = molar_mass * const.atomic_mass
area_to_volume = 0.2           # 1/cm, rough chamber value
chamber_length = 20.0          # cm, rough chamber value
wall_rate = 0.1                # 1/s, illustrative desorption rate
wall_fraction = 0.01           # illustrative wall loading, monolayers
next_step = 10.0               # s, length of the following process step
allowance = fraction * site_density


def flux_formula(p_mtorr, temp):
    pressure = p_mtorr * 1e-3 * const.torr
    return pressure / np.sqrt(2 * np.pi * mass * const.k * temp) * 1e-4


def flux_quadrature(p_mtorr, temp):
    """Density times the mean of the positive normal velocity."""
    density = p_mtorr * 1e-3 * const.torr / (const.k * temp)
    thermal = np.sqrt(const.k * temp / mass)
    upper = quad(lambda u: u * np.exp(-u * u / 2), 0, 12)[0]
    norm = quad(lambda u: np.exp(-u * u / 2), -12, 12)[0]
    return density * thermal * upper / norm * 1e-4


def later_atoms(t, flux0, tau_s=tau, window=60.0, wall=0.0, rate=0.0,
                wall_gain=0.0, residual=0.0):
    """Atoms per cm2 arriving between t and t+window, from the gas balance.
    State: gas flux, wall molecules per cm2, molecules arrived, constant 1."""
    balance = np.array([
        [-1 / tau_s, wall_gain * rate, 0.0, residual / tau_s],
        [0.0, -rate, 0.0, 0.0],
        [1.0, 0.0, 0.0, 0.0],
        [0.0, 0.0, 0.0, 0.0]])
    state = expm(balance * t) @ np.array([flux0, wall, 0.0, 1.0])
    state[2] = 0.0
    return atoms_per_molecule * (expm(balance * window) @ state)[2]


def purge_formula(flux0, tau_s=tau, allowed=allowance):
    return tau_s * np.log(atoms_per_molecule * flux0 * tau_s / allowed)


def purge_numerical(flux0, tau_s=tau, allowed=allowance):
    return brentq(lambda t: later_atoms(t, flux0, tau_s) - allowed,
                  0.0, 20.0, xtol=1e-11)


# Arrival rate and main purge time
flux0 = flux_formula(dose_mtorr, temperature)
flux0_num = flux_quadrature(dose_mtorr, temperature)
assert abs(flux0 / flux0_num - 1) < 1e-8
purge = purge_formula(flux0)
purge_num = purge_numerical(flux0_num)
assert abs(purge - purge_num) < 1e-6
assert later_atoms(purge + 0.01, flux0_num) < allowance
assert later_atoms(purge - 0.01, flux0_num) > allowance

# Waiting only for the pressure to fall to one percent
naive = tau * np.log(100)
naive_left = later_atoms(naive, flux0_num) / site_density
naive_formula = atoms_per_molecule * flux0 * tau / 100 / site_density
assert abs(naive_left / naive_formula - 1) < 1e-6
assert naive_left > 1

# Sensitivities, each from a fresh numerical root
hot_shift = purge_numerical(flux_quadrature(dose_mtorr, 400.0)) - purge_num
assert abs(hot_shift + 0.5 * tau * np.log(400 / temperature)) < 1e-6
slow_purge = purge_numerical(flux0_num, 1.2 * tau)
assert abs(slow_purge - purge_formula(flux0, 1.2 * tau)) < 1e-6
step = 1e-3
slope = (purge_numerical(flux0_num, tau * np.exp(step))
         - purge_numerical(flux0_num, tau * np.exp(-step))) / (2 * step)
assert abs(slope - (purge + tau)) < 1e-4
reactive_shift = purge_numerical(flux0_num, tau, 10 * allowance) - purge_num
assert abs(reactive_shift + tau * np.log(10)) < 1e-6

# Collision-free flight time across the chamber. At the dose pressure molecules
# collide long before crossing it, so this is not a mixing time early in the purge.
mean_speed = np.sqrt(8 * const.k * temperature / (np.pi * mass)) * 100
density0 = dose_mtorr * 1e-3 * const.torr / (const.k * temperature) * 1e-6
assert abs(density0 * mean_speed / 4 / flux0_num - 1) < 1e-8
transit = chamber_length / mean_speed
assert transit < 0.01 * tau

# Wall reservoir: total later arrivals do not depend on desorption rate
wall_gain = mean_speed / 4 * area_to_volume
test_flux, test_wall = 3.0e13, 2.0e10
for rate in (0.3, 3.0):
    total = later_atoms(0.0, test_flux, window=150.0, wall=test_wall,
                        rate=rate, wall_gain=wall_gain)
    expected = atoms_per_molecule * tau * (test_flux + wall_gain * test_wall)
    assert abs(total / expected - 1) < 1e-6
wall_limit = allowance / (atoms_per_molecule * tau * wall_gain)
wall_limit_ml = atoms_per_molecule * wall_limit / site_density

# Purge time when slowly desorbing walls are included, for released molecules
# that never stick again; re-sticking would lengthen it
wall0 = wall_fraction * site_density / atoms_per_molecule
wall_purge = brentq(
    lambda t: later_atoms(t, flux0_num, window=400.0, wall=wall0,
                          rate=wall_rate, wall_gain=wall_gain) - allowance,
    1.0, 150.0, xtol=1e-10)
wall_purge_formula = np.log(
    atoms_per_molecule * tau * wall_gain * wall0
    / ((1 - wall_rate * tau) * allowance)) / wall_rate
assert abs(wall_purge - wall_purge_formula) < 1e-4
assert wall_purge - purge > max(abs(hot_shift), slow_purge - purge,
                                abs(reactive_shift))

# Steady residual chlorine during the following step
residual_flux = allowance / (atoms_per_molecule * next_step)
residual_torr = residual_flux / flux0 * dose_mtorr * 1e-3
with_residual = later_atoms(purge, flux0_num, window=next_step,
                            residual=residual_flux)
residual_formula = atoms_per_molecule * (
    (flux0 - residual_flux) * tau * np.exp(-purge / tau)
    * (1 - np.exp(-next_step / tau)) + residual_flux * next_step)
assert abs(with_residual / residual_formula - 1) < 1e-6

print(f"Dose pressure: {dose_mtorr:.1f} mTorr")
print(f"Pumping time constant: {tau:.2f} s")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Molar mass of Cl2: {molar_mass:.2f} g/mol")
print(f"Monolayer density: {site_density:.2e} atoms/cm2")
print(f"Allowed fraction of a monolayer: {fraction:.3f}")
print(f"Allowed later arrivals: {allowance:.2e} atoms/cm2")
print(f"Initial gas density: {density0:.3e} molecules/cm3")
print(f"Mean molecular speed: {mean_speed:.3e} cm/s")
print(f"Initial flux, formula: {flux0:.4e} molecules/(cm2 s)")
print(f"Initial flux, quadrature: {flux0_num:.4e} molecules/(cm2 s)")
start_atoms = later_atoms(0.0, flux0_num)
print(f"Later arrivals with no purge: {start_atoms:.3e} atoms/cm2")
print(f"The same in monolayers: {start_atoms / site_density:.0f}")
print(f"Ratio to allowance: {start_atoms / allowance:.3e}")
print(f"Logarithm of that ratio: {np.log(start_atoms / allowance):.3f}")
print(f"Purge time, formula: {purge:.3f} s")
print(f"Purge time, numerical root: {purge_num:.3f} s")
end_pressure = dose_mtorr * 1e-3 * np.exp(-purge / tau)
print(f"Chlorine pressure at purge end: {end_pressure:.2e} Torr")
left7 = later_atoms(7.0, flux0_num) / site_density
print(f"Later arrivals after a 7 s purge: {left7:.5f} monolayer")
print(f"Time for pressure to fall to 1 percent: {naive:.3f} s")
print(f"Arrivals still to come then: {naive_left:.1f} monolayers")
print(f"Time per factor of ten: {tau * np.log(10):.3f} s")
print(f"Shift for gas at 400 K, same pumping time constant: {hot_shift:.3f} s")
print(f"Purge time for tau 20 percent longer: {slow_purge:.3f} s")
print(f"Shift for reaction probability 0.1, negligible gas uptake: {reactive_shift:.3f} s")
print(f"Chamber length: {chamber_length:.0f} cm")
print(f"Collision-free transit time across chamber: {transit:.2e} s")
print(f"Wall area to volume ratio: {area_to_volume:.2f} 1/cm")
print(f"Wall loading using full allowance: {wall_limit:.2e} molecules/cm2")
print(f"The same in monolayers of Cl: {wall_limit_ml:.2e}")
print(f"Illustrative initial wall loading: {wall_fraction:.3f} monolayer")
print(f"Illustrative desorption rate, no re-sticking: {wall_rate:.2f} 1/s")
print(f"Purge time with these walls, root: {wall_purge:.1f} s")
print(f"Purge time with these walls, formula: {wall_purge_formula:.1f} s")
print(f"Length of following step: {next_step:.0f} s")
print(f"Residual Cl2 using full allowance: {residual_torr:.2e} Torr")
print(f"Arrivals in that step, gas tail plus residual: "
      f"{with_residual / site_density:.4f} monolayer")
print("every check passed")
```

Running it gives:

```
Dose pressure: 10.0 mTorr
Pumping time constant: 0.50 s
Gas temperature: 300 K
Molar mass of Cl2: 70.90 g/mol
Monolayer density: 1.00e+15 atoms/cm2
Allowed fraction of a monolayer: 0.010
Allowed later arrivals: 1.00e+13 atoms/cm2
Initial gas density: 3.219e+14 molecules/cm3
Mean molecular speed: 2.993e+04 cm/s
Initial flux, formula: 2.4086e+18 molecules/(cm2 s)
Initial flux, quadrature: 2.4086e+18 molecules/(cm2 s)
Later arrivals with no purge: 2.409e+18 atoms/cm2
The same in monolayers: 2409
Ratio to allowance: 2.409e+05
Logarithm of that ratio: 12.392
Purge time, formula: 6.196 s
Purge time, numerical root: 6.196 s
Chlorine pressure at purge end: 4.15e-08 Torr
Later arrivals after a 7 s purge: 0.00200 monolayer
Time for pressure to fall to 1 percent: 2.303 s
Arrivals still to come then: 24.1 monolayers
Time per factor of ten: 1.151 s
Shift for gas at 400 K, same pumping time constant: -0.072 s
Purge time for tau 20 percent longer: 7.545 s
Shift for reaction probability 0.1, negligible gas uptake: -1.151 s
Chamber length: 20 cm
Collision-free transit time across chamber: 6.68e-04 s
Wall area to volume ratio: 0.20 1/cm
Wall loading using full allowance: 6.68e+09 molecules/cm2
The same in monolayers of Cl: 1.34e-05
Illustrative initial wall loading: 0.010 monolayer
Illustrative desorption rate, no re-sticking: 0.10 1/s
Purge time with these walls, root: 66.7 s
Purge time with these walls, formula: 66.7 s
Length of following step: 10 s
Residual Cl2 using full allowance: 2.08e-09 Torr
Arrivals in that step, gas tail plus residual: 0.0200 monolayer
every check passed
```
